# Bare mass first: how a Bloch electron answers a sudden force: a program that tests the result

```python
# Result under test: a Bloch electron in band n, hit at t=0 by a constant force F,
# has to first order in F the acceleration a(t) with
#     m a/F = m/m* + sum_j s_j cos(w_j t),
#     s_j = 2 |p_jn|^2 / (m (E_j-E_n)),   w_j = (E_j-E_n)/hbar.
# It starts at 1 (bare mass m) and has the mean m/m* (band mass m*).
# Model: H = p^2/2m + 2 V1 cos(G x), G = 2 pi/period.
# Internal units: eV, nm, fs. Band 0 is the valence band, band 1 the conduction band.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq

hbar = const.hbar / const.e * 1e15            # eV fs
mass = const.m_e / const.e * 1e12             # eV fs^2 / nm^2
kT = const.k * 300.0 / const.e                # eV
period = 0.28                                 # nm, rough, rock-salt regime
gap_target = 8.5                              # eV, rough, rock-salt regime
field = 1.0                                   # MV/cm
force = field * 1e8 * 1e-9                    # eV/nm
phonon_energy = 0.03                          # eV, rough
core_energy = 200.0                           # eV, rough
optical_epsilon = 2.3                         # rough
G = 2 * np.pi / period
edge = G / 2
g = np.arange(-7, 8)
raise_g = np.eye(len(g), k=-1)                # matrix of exp(i G x)


def hamiltonian(k, v1):
    kinetic = (hbar * (k + g * G))**2 / (2 * mass)
    return np.diag(kinetic) + v1 * (raise_g + raise_g.T)


def edge_gap(v1):
    e = eigh(hamiltonian(edge, v1), eigvals_only=True)
    return e[1] - e[0]


V1 = brentq(lambda v: edge_gap(v) - gap_target, 0.5, 12.0)
V_slope = 1j * G * V1 * (raise_g - raise_g.T)
V_curv = -G**2 * V1 * (raise_g + raise_g.T)


def bands(k):
    return eigh(hamiltonian(k, V1))


def inverse_mass(band, k, h=0.01):
    """m/m* from the numerical curvature of the band energy."""
    e = [bands(k + d)[0][band] for d in (-h, 0.0, h)]
    return mass / hbar**2 * (e[0] - 2 * e[1] + e[2]) / h**2


def oscillators(band, k):
    """Strengths s_j and frequencies w_j for all other bands j."""
    e, u = bands(k)
    p = u.T @ (hbar * (k + g * G) * u[:, band])
    others = np.arange(len(g)) != band
    de = (e - e[band])[others]
    return 2 * p[others]**2 / (mass * de), de / hbar


def formula(band, k, t, rise=0.0):
    """m a/F after the force has reached its final value."""
    s, w = oscillators(band, k)
    damp = np.sinc(w * rise / (2 * np.pi))
    waves = np.cos(np.outer(np.asarray(t) - rise / 2, w))
    return inverse_mass(band, k) + waves @ (s * damp)


def evolve(band, k, f0, steps, dt, rise=0.0):
    """Schroedinger equation in the moving frame: m a/F, velocity, leakage."""
    def impulse(t):
        return f0 * (t - rise / 2) if t >= rise else f0 * t * t / (2 * rise)
    psi = bands(k)[1][:, band].astype(complex)
    acc, vel = [], []
    for step in range(steps + 1):
        t = step * dt
        f = f0 if t >= rise else f0 * t / rise
        acc.append((f - np.vdot(psi, V_slope @ psi).real) / f0)
        momentum = hbar * (k + g * G) + impulse(t)
        vel.append(np.vdot(psi, momentum * psi).real / mass)
        if step < steps:
            e, u = bands(k + impulse(t + dt / 2) / hbar)
            psi = u @ (np.exp(-1j * e * dt / hbar) * (u.T @ psi))
    final = bands(k + impulse(steps * dt) / hbar)[1][:, band]
    return np.array(acc), np.array(vel), 1 - abs(final @ psi)**2


def first_crossing(values, level, dt):
    d = values - level
    i = np.where(d[:-1] * d[1:] <= 0)[0][0]
    return dt * (i + d[i] / (d[i] - d[i + 1]))


gap = edge_gap(V1)
gap_period = 2 * np.pi * hbar / gap
dt = gap_period / 240
steps = 960                                   # four gap periods
times = dt * np.arange(steps + 1)
weak = 1e-4                                   # eV/nm, for tests of linear response

# Band curvature against the sum over bands; short-time law against <V''>.
for band, k in ((0, edge), (1, edge), (1, 0.4 * G)):
    s, w = oscillators(band, k)
    assert abs(inverse_mass(band, k) - (1 - s.sum())) < 1e-3
    u = bands(k)[1][:, band]
    curv = u @ V_curv @ u
    assert abs((s * w**2).sum() - curv / mass) < 1e-6 * abs(curv / mass) + 1e-8

# Time evolution against the formula, at both band edges and at a general k.
weak_runs = {}
for band, k in ((0, edge), (1, edge), (1, 0.4 * G)):
    acc, vel, _ = evolve(band, k, weak, steps, dt)
    assert abs(acc[0] - 1) < 1e-6
    assert np.max(abs(acc - formula(band, k, times))) < 5e-3
    mean = mass * (vel[-1] - vel[0]) / (weak * times[-1])
    if k == edge:
        assert abs(mean - inverse_mass(band, k)) < 1e-2
        weak_runs[band] = acc

# Two occupied bands: transitions between them cancel in the total acceleration.
pair = weak_runs[0] + weak_runs[1]
pair_formula = inverse_mass(0, edge) + inverse_mass(1, edge)
for band in (0, 1):
    s, w = oscillators(band, edge)            # entry 0 is the other occupied band
    pair_formula = pair_formula + np.cos(np.outer(times, w[1:])) @ s[1:]
assert np.max(abs(pair - pair_formula)) < 1e-2

# Linear rise of the force.
ramp_swing = {}
for rise in (0.3, gap_period):
    acc = evolve(1, edge, weak, steps, dt, rise)[0]
    late = times > rise + dt
    assert np.max(abs(acc[late] - formula(1, edge, times[late], rise))) < 1e-2
    ramp_swing[rise] = np.ptp(acc[late]) / 2

# Interband population half a gap period after the sudden start.
leak = evolve(1, edge, force, 120, dt)[2]
s, w = oscillators(1, edge)
amp2 = force**2 * s / (2 * mass * hbar * w**3)
leak_formula = np.sum(4 * amp2 * np.sin(w * 60 * dt)**2)
assert abs(leak / leak_formula - 1) < 0.05

# Independent road: wave packet of conduction states on a real-space grid, potential -F x.
cells, per_cell, width = 400, 10, 8.0
n = cells * per_cell
length = cells * period
x = (np.arange(n) - n // 2) * length / n
reference = bands(edge)[1][:, 1]
packet = np.zeros(n, complex)
for i in range(-12, 13):
    q = 2 * np.pi * i / length
    u = bands(edge + q)[1][:, 1]
    u = u * np.sign(u @ reference)
    waves = np.exp(1j * np.outer(x, edge + q + g * G))
    packet += np.exp(-(q * width)**2) * (waves @ u)
packet /= np.linalg.norm(packet)
dt_packet, n_packet = 0.001, 1000
kx = 2 * np.pi * np.fft.fftfreq(n, length / n)
drift = np.exp(-1j * hbar * kx**2 * dt_packet / (2 * mass))


def packet_run(f0):
    potential = 2 * V1 * np.cos(G * x) - f0 * x
    half = np.exp(-0.5j * potential * dt_packet / hbar)
    psi = packet.copy()
    start = np.vdot(psi, np.roll(psi, -per_cell))
    centre = [np.sum(x * abs(psi)**2)]
    for _ in range(n_packet):
        psi = half * np.fft.ifft(drift * np.fft.fft(half * psi))
        centre.append(np.sum(x * abs(psi)**2))
    end = np.vdot(psi, np.roll(psi, -per_cell))
    return np.array(centre), np.angle(end / start) / period


centre_plus, dk_packet = packet_run(force)
centre_minus, _ = packet_run(-force)
moved = (centre_plus - centre_minus) / 2
tp = dt_packet * np.arange(n_packet + 1)
moved_formula = force / mass * (inverse_mass(1, edge) * tp**2 / 2
                                + (1 - np.cos(np.outer(tp, w))) @ (s / w**2))
assert np.max(abs(moved - moved_formula)) < 0.01 * abs(moved[-1])
assert abs(moved[20] / moved_formula[20] - 1) < 5e-3
dk_law = force * tp[-1] / hbar
assert abs(dk_packet - dk_law) < 1e-5

# Worked example at the stated field.
acc_c, vel_c, _ = evolve(1, edge, force, steps, dt)
acc_v, vel_v, _ = evolve(0, edge, force, steps, dt)
mean_c = mass * (vel_c[-1] - vel_c[0]) / (force * times[-1])
mean_v = mass * (vel_v[-1] - vel_v[0]) / (force * times[-1])
nonlinear = np.max(abs(acc_c - formula(1, edge, times)))
inv_c, inv_v = inverse_mass(1, edge), inverse_mass(0, edge)
u_c = bands(edge)[1][:, 1]
u_v = bands(edge)[1][:, 0]

# Thermal spread of k: what is left of the gap oscillation in the weak-force limit.
# Each k stays at its starting value; a force that moves k adds further dephasing.
qs = np.linspace(-3, 3, 121)
e_q = np.array([bands(edge + q)[0][1] for q in qs])
weight = np.exp(-(e_q - e_q.min()) / kT)
osc = [oscillators(1, edge + q) for q in qs]
s_q = np.array([o[0][0] for o in osc])
w_q = np.array([o[1][0] for o in osc])


def thermal_left(t):
    return abs(np.sum(weight * s_q * np.exp(1j * w_q * t))) / abs(np.sum(weight * s_q))


print(f"period {period:.2f} nm, field {field:.1f} MV/cm")
print(f"force {force:.3f} eV/nm")
print(f"potential coefficient V1 {V1:.4f} eV")
print(f"gap {gap:.3f} eV, gap period {gap_period:.4f} fs")
print(f"conduction: m/m* {inv_c:.4f}, m*/m {1 / inv_c:.4f}")
print(f"valence top: m/m* {inv_v:.4f}, m*/m {1 / inv_v:.4f}")
print(f"conduction s for valence band {s[0]:.4f}")
upper = 1 + np.argmax(abs(s[1:]))
print(f"conduction largest upper-band s {s[upper]:.4f}")
print(f"its transition energy {hbar * w[upper]:.2f} eV")
print(f"sum of all conduction s {s.sum():.4f}")
print(f"<V''> conduction {u_c @ V_curv @ u_c:.1f} eV/nm^2")
print(f"<V''> valence top {u_v @ V_curv @ u_v:.1f} eV/nm^2")
print("time/gap period, m a/F conduction, m a/F valence top:")
for i in (0, 30, 60, 90, 120, 180, 240):
    print(f"  {i / 240:.3f}  {acc_c[i]:8.4f}  {acc_v[i]:8.4f}")
print(f"mean m a/F over 4 periods, conduction {mean_c:.4f}")
print(f"mean m a/F over 4 periods, valence top {mean_v:.4f}")
print(f"conduction first reaches F/m* at {first_crossing(acc_c, inv_c, dt):.4f} fs")
print(f"valence-top acceleration reverses at {first_crossing(acc_v, 0.0, dt):.4f} fs")
print(f"packet shift at 0.02 fs {moved[20]:.4e} nm")
print(f"  ratio to F t^2/2m {moved[20] / (force * tp[20]**2 / (2 * mass)):.4f}")
print(f"packet shift at 1 fs {moved[-1]:.5f} nm")
print(f"  formula {moved_formula[-1]:.5f} nm")
print(f"constant position offset {force / mass * np.sum(s / w**2):.3e} nm")
print(f"packet change of k in 1 fs {dk_packet:.5f} 1/nm")
print(f"  F t/hbar {dk_law:.5f} 1/nm")
print(f"interband population at half period {leak:.3e}")
print(f"  formula {leak_formula:.3e}")
print(f"swing of m a/F, weak force, rise 0.3 fs: {ramp_swing[0.3]:.4f}")
print(f"swing of m a/F, weak force, rise one gap period: {ramp_swing[gap_period]:.4f}")
print(f"largest gap-wave factor, linear rise 5 fs: {2 / (abs(w[0]) * 5):.4f}")
print(f"largest nonlinear change of m a/F in 4 periods {nonlinear:.4f}")
print(f"thermal energy at 300 K {kT:.4f} eV")
print(f"gap wave left by thermal k spread, weak-force limit, 2 fs: {thermal_left(2.0):.4f}")
print(f"gap wave left by thermal k spread, weak-force limit, 20 fs: {thermal_left(20.0):.4f}")
print(f"potential drop per cell {force * period:.4f} eV")
print(f"tunnelling length gap/F {gap / force:.1f} nm")
print(f"time to carry k from edge to zone centre {hbar * edge / force:.1f} fs")
print(f"phonon {phonon_energy:.2f} eV (rough): period "
      f"{2 * np.pi * hbar / phonon_energy:.0f} fs")
print(f"core transition {core_energy:.0f} eV (rough): period "
      f"{2 * np.pi * hbar / core_energy:.3f} fs")
print(f"optical dielectric constant (rough input) {optical_epsilon:.1f}")
print("verified")
```

Running it gives:

```
period 0.28 nm, field 1.0 MV/cm
force 0.100 eV/nm
potential coefficient V1 4.3033 eV
gap 8.500 eV, gap period 0.4865 fs
conduction: m/m* 3.3282, m*/m 0.3005
valence top: m/m* -1.3824, m*/m -0.7234
conduction s for valence band -2.3690
conduction largest upper-band s 0.0408
its transition energy 34.79 eV
sum of all conduction s -2.3282
<V''> conduction -1597.8 eV/nm^2
<V''> valence top 2576.8 eV/nm^2
time/gap period, m a/F conduction, m a/F valence top:
  0.000    1.0000    1.0000
  0.125    1.6125    0.2842
  0.250    3.3684   -1.3844
  0.375    4.9634   -3.0457
  0.500    5.7358   -3.7635
  0.750    3.3642   -1.3751
  1.000    0.9923    0.9979
mean m a/F over 4 periods, conduction 3.3226
mean m a/F over 4 periods, valence top -1.3766
conduction first reaches F/m* at 0.1203 fs
valence-top acceleration reverses at 0.0735 fs
packet shift at 0.02 fs 3.5509e-06 nm
  ratio to F t^2/2m 1.0095
packet shift at 1 fs 0.02924 nm
  formula 0.02925 nm
constant position offset -2.496e-04 nm
packet change of k in 1 fs 0.15193 1/nm
  F t/hbar 0.15193 1/nm
interband population at half period 5.878e-06
  formula 5.879e-06
swing of m a/F, weak force, rise 0.3 fs: 1.1448
swing of m a/F, weak force, rise one gap period: 0.0009
largest gap-wave factor, linear rise 5 fs: 0.0310
largest nonlinear change of m a/F in 4 periods 0.0528
thermal energy at 300 K 0.0259 eV
gap wave left by thermal k spread, weak-force limit, 2 fs: 0.9970
gap wave left by thermal k spread, weak-force limit, 20 fs: 0.8203
potential drop per cell 0.0280 eV
tunnelling length gap/F 85.0 nm
time to carry k from edge to zone centre 73.9 fs
phonon 0.03 eV (rough): period 138 fs
core transition 200 eV (rough): period 0.021 fs
optical dielectric constant (rough input) 2.3
verified
```
